# Finite-size correction of a charged defect's level in a supercell: verification in Python

```python
"""
Result under test: for a localised defect of charge q in a periodic cell,
    level correction = -2 * (total-energy correction) / q
when the energy correction is quadratic in q at fixed dielectric response.
Corrections are (isolated value) - (supercell value).
Symbols: L cell side, eps dielectric constant, alpha Madelung constant,
N electrons in the defect orbital, Z core charge, q = Z - N,
Q = integral of (charge density * r^2), electron charge counted as -1.
The defect model is solved in Hartree atomic units; output is in eV and nm.
"""
import numpy as np
from scipy import constants, fft
from scipy.special import erf, erfc
from scipy.optimize import minimize_scalar
from scipy.integrate import quad

BOHR = constants.physical_constants["Bohr radius"][0] * 1e9
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
COULOMB = BOHR * HARTREE            # e^2/(4 pi eps0) in eV nm

EPS_INF, EPS_STATIC = 5.0, 20.0     # rough values for HfO2
CELL_NM = 1.0
Z = 2.0
WELL_EV, WELL_NM, CORE_NM = 25.0, 0.10, 0.08
well, a_well, s_core = WELL_EV / HARTREE, WELL_NM / BOHR, CORE_NM / BOHR


def ewald_strength(eps_diag, split):
    """Minus the potential at a unit charge due to images and background,
    for a cubic cell of unit side and a diagonal dielectric tensor."""
    eps_diag = np.asarray(eps_diag, float)
    eta = split * np.sqrt(eps_diag.mean())
    m = np.arange(-6, 7)
    v = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    v = v[np.any(v != 0, axis=1)]
    geg = (2 * np.pi) ** 2 * (v**2 @ eps_diag)
    d = np.sqrt(v**2 @ (1 / eps_diag))
    root = np.sqrt(np.prod(eps_diag))
    phi = np.sum(4 * np.pi / geg * np.exp(-geg / (4 * eta**2)))
    phi += np.sum(erfc(eta * d) / d) / root
    phi -= 2 * eta / (np.sqrt(np.pi) * root) + np.pi / eta**2
    return -phi


def neutral_cell_sum(nmax):
    """Same constant for eps = 1 by direct summation of neutral cubes."""
    x, w = np.polynomial.legendre.leggauss(8)
    m = np.arange(-nmax, nmax + 1)
    v = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    v = v[np.any(v != 0, axis=1)].astype(float)
    total = np.sum(1 / np.linalg.norm(v, axis=1))
    for i in range(8):
        for j in range(8):
            for k in range(8):
                shift = 0.5 * np.array([x[i], x[j], x[k]])
                dist = np.sqrt(np.sum((v - shift) ** 2, axis=1))
                total -= w[i] * w[j] * w[k] / 8 * np.sum(1 / dist)
    xx, ww = np.polynomial.legendre.leggauss(24)
    face = np.sum(np.outer(ww, ww)
                  / np.sqrt(1 + xx[:, None] ** 2 + xx[None, :] ** 2))
    own_background = 6 * face / 8
    mean_potential = (2 * np.pi / 3) * 0.25
    return own_background - total + mean_potential


def isolated(N, radius=28.0, M=160):
    """Radial self-consistent Hartree solution without any cell.
    Returns total energy, level, and mean r^2 of the orbital."""
    i = np.arange(1, M)
    h = radius / M
    r = i * h
    S = np.sqrt(2 / M) * np.sin(np.pi * np.outer(i, i) / M)
    T = (S * (0.5 * (i * np.pi / radius) ** 2)) @ S
    v_short = -well * np.exp(-r**2 / (2 * a_well**2))
    phi_core = erf(r / (np.sqrt(2) * s_core)) / r
    phi_orb = np.zeros_like(r)
    old = 0.0
    for _ in range(100):
        pot = v_short - (Z * phi_core - N * phi_orb) / EPS_INF
        vals, vecs = np.linalg.eigh(T + np.diag(pot))
        level, p = vals[0], vecs[:, 0] ** 2
        phi_orb = np.linalg.solve(2 * T, p / h / r) / r + 1 / radius
        if abs(level - old) < 1e-12:
            break
        old = level
    else:
        raise RuntimeError("radial iteration did not converge")
    c = vecs[:, 0]
    one_body = c @ T @ c + p @ v_short
    coul = (Z**2 / (np.sqrt(np.pi) * s_core) - 2 * Z * N * (p @ phi_core)
            + N**2 * (p @ phi_orb)) / (2 * EPS_INF)
    return N * one_body + coul, level, p @ r**2


def supercell(N, L, n):
    """Periodic Hartree solution on an n^3 grid, zero average potential.
    Returns total energy and level."""
    x = fft.fftfreq(n) * L
    r2 = x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2
    k = 2 * np.pi * fft.fftfreq(n, L / n)
    kz = 2 * np.pi * fft.rfftfreq(n, L / n)
    G2 = k[:, None, None]**2 + k[None, :, None]**2 + kz[None, None, :]**2
    inv_G2 = np.zeros_like(G2)
    inv_G2[G2 > 0] = 1 / G2[G2 > 0]
    shape, dv = (n, n, n), (L / n) ** 3
    v_short = -well * np.exp(-r2 / (2 * a_well**2))
    core_hat = np.exp(-G2 * s_core**2 / 2) / dv
    psi = np.exp(-0.25 * r2)
    psi /= np.sqrt(np.sum(psi**2) * dv)
    old = 0.0
    for step in range(200):
        rho_hat = Z * core_hat - N * fft.rfftn(psi**2)
        phi = fft.irfftn(4 * np.pi * rho_hat * inv_G2 / EPS_INF, s=shape)
        kin = fft.irfftn(0.5 * G2 * fft.rfftn(psi), s=shape)
        one_body = np.sum(psi * (kin + v_short * psi)) * dv
        level = one_body - np.sum(psi**2 * phi) * dv
        if step > 10 and abs(level - old) < 1e-12:
            break
        old = level
        source = fft.rfftn((v_short - phi) * psi)
        psi = -fft.irfftn(source / (0.5 * G2 - level), s=shape)
        psi /= np.sqrt(np.sum(psi**2) * dv)
    else:
        raise RuntimeError("supercell iteration did not converge")
    rho = fft.irfftn(rho_hat, s=shape)
    return N * one_body + 0.5 * np.sum(rho * phi) * dv, level


# Madelung constant: Ewald sum against direct neutral-cell sum
alpha = ewald_strength([1, 1, 1], 2.0)
assert abs(alpha - ewald_strength([1, 1, 1], 1.7)) < 1e-9
s5, s10 = neutral_cell_sum(5), neutral_cell_sum(10)
alpha_direct = s10 + (s10 - s5) / ((10.5 / 5.5) ** 2 - 1)
# the direct sum is truncated, hence the looser tolerance
assert abs(alpha - alpha_direct) < 1e-3

print("INPUTS AND MADELUNG CONSTANT")
print(f"e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"eps_inf = {EPS_INF:.1f}, eps_static = {EPS_STATIC:.1f} (rough)")
print(f"cell side L = {CELL_NM:.2f} nm")
print(f"alpha, Ewald = {alpha:.6f}")
print(f"alpha, neutral-cell sum = {alpha_direct:.6f}")

strength = COULOMB * alpha / (2 * CELL_NM)   # eV, for q = 1 and eps = 1
print("POINT-CHARGE CORRECTIONS, eps_inf")
for charge in (1, 2):
    e_tot = strength * charge**2 / EPS_INF
    print(f"q=+{charge}: energy {e_tot:+.4f} eV, "
          f"level {-2 * e_tot / charge:+.4f} eV")

# Self-consistent defect, isolated and periodic
iso1, iso0 = isolated(1.0), isolated(0.0)
dN = 0.05


def second_moment(N, mean_r2):
    return 3 * Z * s_core**2 - N * mean_r2


Q1 = second_moment(1.0, iso1[2])
dQdq1 = -(second_moment(1 + dN, isolated(1 + dN)[2])
          - second_moment(1 - dN, isolated(1 - dN)[2])) / (2 * dN)
Q0, dQdq0 = second_moment(0.0, iso0[2]), iso0[2]

print("MODEL DEFECT (Hartree, free-electron mass)")
print(f"well depth {WELL_EV:.1f} eV, well width {WELL_NM:.2f} nm")
print(f"core charge +{Z:.0f}, core width {CORE_NM:.2f} nm")
print(f"rms orbital radius, q=+1: {np.sqrt(iso1[2]) * BOHR:.4f} nm")
print(f"Q, q=+1: {Q1 * BOHR**2:.5f} nm^2")
print(f"dQ/dq, q=+1: {dQdq1 * BOHR**2:.5f} nm^2")
print(f"isolated level, q=+1: {iso1[1] * HARTREE:.4f} eV")
print(f"isolated level, q=+2: {iso0[1] * HARTREE:.4f} eV")

cases = [(1.0, 1.00, 30), (1.0, 1.25, 36), (1.0, 1.50, 45), (0.0, 1.00, 30)]
ratio_errors = []
for N, L_nm, n in cases:
    q, L = Z - N, L_nm / BOHR
    iso, Q, dQdq = (iso1, Q1, dQdq1) if N else (iso0, Q0, dQdq0)
    cell = supercell(N, L, n)
    E_corr, lev_corr = iso[0] - cell[0], iso[1] - cell[1]
    cubic = 2 * np.pi / (3 * EPS_INF * L**3)
    E_formula = alpha * q**2 / (2 * EPS_INF * L) - cubic * q * Q
    residual = lev_corr + 2 * E_corr / q
    residual_formula = cubic * (q * dQdq - Q)
    assert abs(E_corr - E_formula) < 1e-5
    # 3 percent allows for orbital response beyond first order
    assert abs(residual - residual_formula) < 0.03 * abs(residual_formula)
    ratio = -q * lev_corr / E_corr
    print(f"q=+{q:.0f}, L={L_nm:.2f} nm: energy corr {E_corr * HARTREE:+.4f}"
          f" eV, level corr {lev_corr * HARTREE:+.4f} eV")
    print(f"  -q*level/energy = {ratio:.4f}; deviation "
          f"{residual * HARTREE * 1e3:+.2f} meV, "
          f"predicted {residual_formula * HARTREE * 1e3:+.2f} meV")
    if N:
        ratio_errors.append(abs(ratio - 2))
    if N and L_nm == CELL_NM:
        raw = cell[1]
        fixed = raw - alpha * q / (EPS_INF * L)
        assert abs(fixed - iso[1]) < 0.1 * abs(raw - iso[1])
        print(f"  raw level {raw * HARTREE:.4f} eV, point-corrected "
              f"{fixed * HARTREE:.4f} eV")
        print(f"  remaining level error {(fixed - iso[1]) * HARTREE * 1e3:+.1f}"
              " meV")
assert ratio_errors[0] > ratio_errors[1] > ratio_errors[2]

# Level equals the occupation derivative of the supercell energy
step = 0.02
L = CELL_NM / BOHR
slope = (supercell(1 + step, L, 30)[0]
         - supercell(1 - step, L, 30)[0]) / (2 * step)
assert abs(slope - raw) < 1e-5
print(f"dE/dN in cell = {slope * HARTREE:.5f} eV, "
      f"level = {raw * HARTREE:.5f} eV")


# Ionic polarisation charge p, relaxed or frozen
def ionic_energy(q, p):
    return strength * ((q + p) ** 2 / EPS_INF
                       + p**2 / (EPS_STATIC - EPS_INF))


def frozen_level(q, p, d=1e-3):
    return -(ionic_energy(q + d, p) - ionic_energy(q - d, p)) / (2 * d)


print("IONIC SCREENING (point charge)")
for charge in (1, 2):
    p_relaxed = minimize_scalar(lambda p: ionic_energy(charge, p)).x
    e_relaxed = ionic_energy(charge, p_relaxed)
    l_relaxed = frozen_level(charge, p_relaxed)
    assert abs(e_relaxed - strength * charge**2 / EPS_STATIC) < 1e-7
    assert abs(l_relaxed + 2 * e_relaxed / charge) < 1e-6
    print(f"q=+{charge} relaxed: p {p_relaxed:+.3f} e, energy "
          f"{e_relaxed:+.4f} eV, level {l_relaxed:+.4f} eV")
e_mixed, l_mixed = ionic_energy(1, p_relaxed), frozen_level(1, p_relaxed)
assert abs(l_mixed + 2 * e_mixed) > 0.1
print("q=+1 at ions relaxed for q=+2 (relation fails):")
print(f"  energy {e_mixed:+.4f} eV, level {l_mixed:+.4f} eV, "
      f"-2E/q {-2 * e_mixed:+.4f} eV")

# Other neglected effects
tensor = [5.2, 5.2, 4.6]
aniso = ewald_strength(tensor, 2.0)
assert abs(aniso - ewald_strength(tensor, 1.7)) < 1e-9
shift = -COULOMB / CELL_NM * (aniso - alpha / EPS_INF)
print("OTHER NEGLECTED EFFECTS, q=+1")
print(f"dielectric tensor {tensor} (rough): level correction changes "
      f"{shift * 1e3:+.2f} meV")
gate_nm = 1.0
# potential at the charge from the surface charge induced on a flat metal
induced = -quad(lambda r: r * gate_nm / (r**2 + gate_nm**2) ** 2,
                0, np.inf)[0]
image_energy = -COULOMB / (4 * EPS_INF * gate_nm)
assert abs(0.5 * COULOMB * induced / EPS_INF - image_energy) < 1e-8
image_level = -COULOMB * induced / EPS_INF
assert abs(image_level + 2 * image_energy) < 1e-8
print(f"metal gate at {gate_nm:.1f} nm: energy {image_energy:+.4f} eV, "
      f"level {image_level:+.4f} eV")

print("finished without a failed check")
```

Running it gives:

```
INPUTS AND MADELUNG CONSTANT
e^2/(4 pi eps0) = 1.43996 eV nm
eps_inf = 5.0, eps_static = 20.0 (rough)
cell side L = 1.00 nm
alpha, Ewald = 2.837297
alpha, neutral-cell sum = 2.837297
POINT-CHARGE CORRECTIONS, eps_inf
q=+1: energy +0.4086 eV, level -0.8171 eV
q=+2: energy +1.6342 eV, level -1.6342 eV
MODEL DEFECT (Hartree, free-electron mass)
well depth 25.0 eV, well width 0.10 nm
core charge +2, core width 0.08 nm
rms orbital radius, q=+1: 0.1159 nm
Q, q=+1: 0.02497 nm^2
dQ/dq, q=+1: 0.01448 nm^2
isolated level, q=+1: -10.0649 eV
isolated level, q=+2: -12.5840 eV
q=+1, L=1.00 nm: energy corr +0.3935 eV, level corr -0.7933 eV
  -q*level/energy = 2.0158; deviation -6.20 meV, predicted -6.33 meV
  raw level -9.2716 eV, point-corrected -10.0887 eV
  remaining level error -23.9 meV
q=+1, L=1.25 nm: energy corr +0.3191 eV, level corr -0.6415 eV
  -q*level/energy = 2.0101; deviation -3.24 meV, predicted -3.24 meV
q=+1, L=1.50 nm: energy corr +0.2679 eV, level corr -0.5377 eV
  -q*level/energy = 2.0070; deviation -1.87 meV, predicted -1.87 meV
q=+2, L=1.00 nm: energy corr +1.5879 eV, level corr -1.5961 eV
  -q*level/energy = 2.0103; deviation -8.14 meV, predicted -8.17 meV
dE/dN in cell = -9.27162 eV, level = -9.27161 eV
IONIC SCREENING (point charge)
q=+1 relaxed: p -0.750 e, energy +0.1021 eV, level -0.2043 eV
q=+2 relaxed: p -1.500 e, energy +0.4086 eV, level -0.4086 eV
q=+1 at ions relaxed for q=+2 (relation fails):
  energy +0.4086 eV, level +0.4086 eV, -2E/q -0.8171 eV
OTHER NEGLECTED EFFECTS, q=+1
dielectric tensor [5.2, 5.2, 4.6] (rough): level correction changes -0.30 meV
metal gate at 1.0 nm: energy -0.0720 eV, level +0.1440 eV
finished without a failed check
```
